# Shot noise of sequential tunnelling through one singly occupied trap: a program that tests the result

```python
"""
Result under test: a trap holding at most one electron, filled at total
rate a and emptied at total rate b without reverse transfers, has
    F = S(0) / (2 e I) = (a^2 + b^2) / (a + b)^2,
where S(0) is the one-sided zero-frequency current noise, I the mean
current and e the elementary charge. F = 1/2 at a = b.
Example energies are in eV, lengths in nm, fields in V/nm, rates in 1/s.
The example describes a thin hafnia-based capacitor with rough parameters.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, trapezoid
from scipy.linalg import expm
from scipy.optimize import brentq
from scipy.special import expit

E = const.e
KB_EV = const.k / E


def fano_formula(a, b):
    return (a * a + b * b) / (a + b) ** 2


def count_variance(a, b, time):
    k = a + b
    rate = a * b / k
    memory = time / k + np.expm1(-k * time) / k**2
    return rate * time - 2 * rate**2 * memory


def markov_noise(channels):
    """Mean event rate and Fano factor from (rate matrix, charge) pairs.

    Matrix element [new, old] is the rate from state old to state new.
    """
    scale = max(matrix.max() for matrix, charge in channels)
    total = sum(matrix for matrix, charge in channels) / scale
    first = sum(charge * matrix for matrix, charge in channels) / scale
    second = sum(charge**2 * matrix for matrix, charge in channels) / scale
    generator = total - np.diag(total.sum(axis=0))
    size = len(generator)
    system = np.vstack([generator, np.ones(size)])
    target = np.append(np.zeros(size), 1.0)
    steady = np.linalg.lstsq(system, target, rcond=None)[0]
    mean = (first @ steady).sum()
    source = first @ steady - mean * steady
    response = np.linalg.solve(
        generator - np.outer(steady, np.ones(size)), source)
    variance = (second @ steady).sum() - 2 * (first @ response).sum()
    return mean * scale, variance / mean


def one_way_noise(a, b, cathode_weight=0.0):
    filling = np.array([[0.0, 0.0], [a, 0.0]])
    emptying = np.array([[0.0, b], [0.0, 0.0]])
    return markov_noise([(filling, cathode_weight),
                         (emptying, 1.0 - cathode_weight)])


# The full counting distribution gives the variance from its definition.
def propagated_moments(a, b, time, count_filling, largest=60):
    size = 2 * (largest + 1)
    generator = np.zeros((size, size))
    for number in range(largest + 1):
        empty, full = 2 * number, 2 * number + 1
        generator[empty, empty] -= a
        generator[full, full] -= b
        after_fill = full + (2 if count_filling else 0)
        after_empty = empty + (0 if count_filling else 2)
        if after_fill < size:
            generator[after_fill, empty] += a
        if after_empty < size:
            generator[after_empty, full] += b
    start = np.zeros(size)
    start[:2] = b / (a + b), a / (a + b)
    final = expm(generator * time) @ start
    assert abs(final.sum() - 1) < 1e-9
    numbers = np.repeat(np.arange(largest + 1), 2)
    mean = numbers @ final
    return mean, (numbers - mean) ** 2 @ final


test_a, test_b = 1.0, 2.5
test_k = test_a + test_b
test_rate = test_a * test_b / test_k
for count_filling in (False, True):
    moments = []
    for time in (0.4, 8.0, 16.0):
        mean, variance = propagated_moments(
            test_a, test_b, time, count_filling)
        assert abs(mean - test_rate * time) < 1e-8
        assert abs(variance - count_variance(test_a, test_b, time)) < 1e-7
        moments.append((mean, variance))
    slope = ((moments[2][1] - moments[1][1])
             / (moments[2][0] - moments[1][0]))
    assert abs(slope - fano_formula(test_a, test_b)) < 1e-7

# After an emission, propagation from the empty state gives the next rate.
occupation_matrix = np.array([[-test_a, test_b], [test_a, -test_b]])
for delay in (0.05, 0.3, 1.2):
    occupied = (expm(occupation_matrix * delay) @ [1.0, 0.0])[1]
    predicted = test_rate * (1 - np.exp(-test_k * delay))
    assert abs(test_b * occupied - predicted) < 1e-11

# General noise solver: contact weights must not change the result.
for ratio in (0.02, 0.3, 1.0, 4.0, 60.0):
    for weight in (0.0, 0.37, 1.0):
        mean, noise = one_way_noise(ratio, 1.0, weight)
        assert abs(mean - ratio / (1 + ratio)) < 1e-11
        assert abs(noise - fano_formula(ratio, 1.0)) < 1e-10
ratios = np.geomspace(0.01, 100, 201)
scan = np.array([one_way_noise(ratio, 1.0)[1] for ratio in ratios])
assert abs(ratios[scan.argmin()] - 1) < 1e-10
assert abs(scan.min() - 0.5) < 1e-10


# Cycle density is the convolution of the two exponential waits.
def cycle_density(time):
    return (test_a * test_b / (test_b - test_a)
            * (np.exp(-test_a * time) - np.exp(-test_b * time)))


cycle_moments = [
    quad(lambda time: time**power * cycle_density(time), 0, np.inf)[0]
    for power in range(3)]
assert abs(cycle_moments[0] - 1) < 1e-8
cycle_fano = cycle_moments[2] / cycle_moments[1] ** 2 - 1
assert abs(cycle_fano - fano_formula(test_a, test_b)) < 1e-7

# Explicit spin states: equal rates per spin are not equal total rates.
spin_fill = np.zeros((3, 3))
spin_empty = np.zeros((3, 3))
spin_fill[1:, 0] = 1.0
spin_empty[0, 1:] = 1.0
spin_fano = markov_noise([(spin_fill, 0), (spin_empty, 1)])[1]
assert abs(spin_fano - 5 / 9) < 1e-11
assert abs(spin_fano - fano_formula(2.0, 1.0)) < 1e-11

# Rough model parameters for the capacitor.
THICKNESS = 6.0
FIELD = 0.2
BARRIER = 2.0
DEPTH = 1.7
MASS_RATIO = 0.2
ATTEMPT = 1e13
ROOM, HOT = 300.0, 358.0
CHARGING = 0.5
RELAXATION = 1.0
SIDE = 100.0
OPTICAL_PERMITTIVITY = 5.0
BREAKDOWN = 0.4
VOLTAGE = FIELD * THICKNESS
KAPPA = np.sqrt(2 * MASS_RATIO * const.m_e * E) / const.hbar * 1e-9


def tunnel_action(height, rise, width):
    """WKB exponent for a linear barrier, zero where the barrier is gone."""
    start = np.maximum(height, 0.0)
    end = np.maximum(height + rise, 0.0)
    return 4 * KAPPA * width / (3 * rise) * (end**1.5 - start**1.5)


for height, rise, width in ((1.7, 0.5, 2.5), (1.7, -0.7, 3.5),
                            (0.4, -0.8, 4.0)):
    edge = width if height + rise > 0 else -height * width / rise
    integral = quad(lambda z: 2 * KAPPA * np.sqrt(
        max(height + rise * z / width, 0.0)), 0, edge)[0]
    assert abs(integral - tunnel_action(height, rise, width)) < 1e-6


def bare_rates(position, field=FIELD):
    right = THICKNESS - position
    fill = 2 * ATTEMPT * np.exp(
        -tunnel_action(DEPTH, field * position, position))
    empty = ATTEMPT * np.exp(
        -tunnel_action(DEPTH, -field * right, right))
    return fill, empty


def trap_level(position):
    return BARRIER - DEPTH - FIELD * position


def spin_rates(position, temperature, relaxation=0.0, shift=0.0):
    """Per-spin cathode fill, cathode empty, anode fill, anode empty."""
    thermal = KB_EV * temperature
    right = THICKNESS - position
    if relaxation == 0:
        offset = np.array([0.0])
        fill_weight = empty_weight = np.array([1.0])
    else:
        offset = np.linspace(-3.5, 2.5, 3001)
        norm = (offset[1] - offset[0]) / np.sqrt(
            4 * np.pi * relaxation * thermal)
        width = 4 * relaxation * thermal
        fill_weight = norm * np.exp(-(relaxation - offset) ** 2 / width)
        empty_weight = norm * np.exp(-(relaxation + offset) ** 2 / width)
    energy = trap_level(position) + shift + offset
    height = DEPTH - shift - offset
    cathode = ATTEMPT * np.exp(
        -tunnel_action(height, FIELD * position, position))
    anode = ATTEMPT * np.exp(
        -tunnel_action(height, -FIELD * right, right))
    return np.array([
        np.sum(cathode * fill_weight * expit(-energy / thermal)),
        np.sum(cathode * empty_weight * expit(energy / thermal)),
        np.sum(anode * fill_weight * expit(-(energy + VOLTAGE) / thermal)),
        np.sum(anode * empty_weight * expit((energy + VOLTAGE) / thermal))])


def trap_noise(position, temperature, relaxation=0.0, charging=None):
    """Noise with reverse transfers and, if requested, a second electron."""
    size = 2 if charging is None else 3
    cathode, anode_fill, anode_empty = np.zeros((3, size, size))
    rates = spin_rates(position, temperature, relaxation)
    cathode[1, 0], cathode[0, 1] = 2 * rates[0], rates[1]
    anode_fill[1, 0], anode_empty[0, 1] = 2 * rates[2], rates[3]
    if charging is not None:
        rates = spin_rates(position, temperature, relaxation, charging)
        cathode[2, 1], cathode[1, 2] = rates[0], 2 * rates[1]
        anode_fill[2, 1], anode_empty[1, 2] = rates[2], 2 * rates[3]
    return markov_noise([(cathode, 0), (anode_fill, -1), (anode_empty, 1)])


# Both contacts must obey detailed balance, also with lattice relaxation.
for relaxation in (0.0, RELAXATION):
    rates = spin_rates(2.6, ROOM, relaxation)
    level = trap_level(2.6)
    thermal = KB_EV * ROOM
    assert abs(np.log(rates[0] / rates[1]) + level / thermal) < 1e-8
    assert abs(np.log(rates[2] / rates[3])
               + (level + VOLTAGE) / thermal) < 1e-8

position = brentq(lambda x: np.log(np.divide(*bare_rates(x))), 1.0, 5.0)
fill, empty = bare_rates(position)
event_rate, ideal_fano = one_way_noise(fill, empty)
assert abs(ideal_fano - 0.5) < 1e-9
current = E * event_rate
noise_density = 2 * E * current * ideal_fano
window = 1e-3


def relaxed_log_ratio(x):
    rates = spin_rates(x, ROOM, RELAXATION)
    return np.log(2 * rates[0] / rates[3])


relaxed_rates = spin_rates(position, ROOM, RELAXATION)
relaxed_position = brentq(relaxed_log_ratio, 1.0, 5.0)
relaxed_balance = trap_noise(relaxed_position, ROOM, RELAXATION)

# Independent traps add their currents and their noise powers.
positions = np.linspace(0.5, 5.5, 401)
ensemble = np.array([trap_noise(x, ROOM) for x in positions])
ensemble_fano = (trapezoid(ensemble[:, 0] * ensemble[:, 1], positions)
                 / trapezoid(ensemble[:, 0], positions))


def area_current(energies, transmission, temperature):
    """Current density in A/m^2 for free-electron electrodes."""
    thermal = KB_EV * temperature
    supply = (np.logaddexp(0, -energies / thermal)
              - np.logaddexp(0, -(energies + VOLTAGE) / thermal))
    prefactor = (E * const.m_e * const.k * temperature * E
                 / (2 * np.pi**2 * const.hbar**3))
    return prefactor * trapezoid(transmission * supply, energies)


over_barrier = np.linspace(BARRIER, BARRIER + 1.5, 6001)
thermionic = area_current(over_barrier, np.ones(6001), ROOM)
richardson = (4 * np.pi * const.m_e * E * const.k**2 / const.h**3
              * ROOM**2 * np.exp(-BARRIER / (KB_EV * ROOM)))
assert abs(thermionic / richardson - 1) < 1e-4
energies = np.linspace(-2.0, BARRIER + 1.0, 12001)
transmission = np.exp(-tunnel_action(
    BARRIER - energies, -VOLTAGE, THICKNESS))
direct_current = (area_current(energies, transmission, ROOM)
                  * (SIDE * 1e-9) ** 2)
parallel_fano = ((ideal_fano * current + direct_current)
                 / (current + direct_current))

# The Coulomb well in the field gives the barrier for thermal emission.
radius = np.linspace(0.05, 10.0, 100001)
coulomb = E / (4 * np.pi * const.epsilon_0 * OPTICAL_PERMITTIVITY) * 1e9
lowering = -np.max(-coulomb / radius - FIELD * radius)
emission = ATTEMPT * np.exp(-(DEPTH - lowering) / (KB_EV * HOT))

print("Tested general case")
print(f"a, b = {test_a:.1f}, {test_b:.1f} 1/s")
print(f"F from propagated counts = {slope:.6f}")
print(f"F from cycle times = {cycle_fano:.6f}")
print(f"F for equal rates per spin = {spin_fano:.6f}")
for ratio in (1, 2, 5, 10, 100):
    print(f"F at a/b = {ratio}: {one_way_noise(ratio, 1)[1]:.4f}")
print("Capacitor inputs, rough values")
print(f"thickness = {THICKNESS:.1f} nm")
print(f"field = {FIELD * 10:.1f} MV/cm; voltage = {VOLTAGE:.2f} V")
print(f"electrode barrier = {BARRIER:.1f} eV")
print(f"trap depth = {DEPTH:.1f} eV")
print(f"tunnelling mass = {MASS_RATIO:.2f} electron masses")
print(f"attempt rate = {ATTEMPT:.1e} 1/s")
print(f"temperatures = {ROOM:.0f}, {HOT:.0f} K")
print("Balanced trap, ideal one-way model")
print(f"distance from cathode = {position:.4f} nm")
print(f"level from cathode Fermi = {trap_level(position):.4f} eV")
print(f"level from anode Fermi = {trap_level(position)+VOLTAGE:.4f} eV")
print(f"WKB exponent, cathode = {np.log(2 * ATTEMPT / fill):.3f}")
print(f"WKB exponent, anode = {np.log(ATTEMPT / empty):.3f}")
print(f"a = {fill:.4e} 1/s; b = {empty:.4e} 1/s")
print(f"current = {current * 1e15:.3f} fA")
print(f"F = {ideal_fano:.6f}")
print(f"S(0) = {noise_density:.4e} A^2/Hz")
print(f"Poisson noise = {2 * E * current:.4e} A^2/Hz")
print(f"relaxation time = {1e6 / (fill + empty):.4f} us")
print(f"mean count in 1 ms = {event_rate * window:.3f}")
print(f"count variance in 1 ms = {count_variance(fill,empty,window):.3f}")
print("Neglected effects")
for temperature in (ROOM, HOT):
    print(f"F with backflow, {temperature:.0f} K = "
          f"{trap_noise(position, temperature)[1]:.6f}")
for charging in (CHARGING, 0.0):
    print(f"F, second electron, U={charging:.1f} eV: "
          f"{trap_noise(position, ROOM, charging=charging)[1]:.5f}")
print(f"lattice relaxation energy = {RELAXATION:.1f} eV")
print(f"relaxed a = {2 * relaxed_rates[0]:.3e} 1/s")
print(f"relaxed b = {relaxed_rates[3]:.3e} 1/s")
print(f"relaxed F, same place = "
      f"{trap_noise(position, ROOM, RELAXATION)[1]:.4f}")
print(f"relaxed balance position = {relaxed_position:.4f} nm")
print(f"level there = {trap_level(relaxed_position):.4f} eV")
print(f"current there = {relaxed_balance[0] * E * 1e15:.4f} fA")
print(f"F there, with backflow = {relaxed_balance[1]:.4f}")
print(f"F at 10% higher field = "
      f"{fano_formula(*bare_rates(position, 1.1 * FIELD)):.4f}")
for displacement in (-0.3, -0.1, 0.1, 0.3):
    print(f"F at displacement {displacement:+.1f} nm = "
          f"{fano_formula(*bare_rates(position + displacement)):.4f}")
print(f"F, traps from 0.5 to 5.5 nm = {ensemble_fano:.4f}")
print(f"capacitor side = {SIDE:.0f} nm")
print(f"direct current = {direct_current * 1e15:.4f} fA")
print(f"F with direct current = {parallel_fano:.5f}")
print(f"optical permittivity = {OPTICAL_PERMITTIVITY:.1f}")
print(f"thermal barrier lowering = {lowering:.3f} eV")
print(f"thermal emission at 358 K = {emission:.2e} 1/s")
print(f"level width = {const.hbar * (fill + empty) / E:.2e} eV")
print(f"field / rough breakdown field = {FIELD / BREAKDOWN:.2f}")
print("no test failed")
```

It prints:

```
Tested general case
a, b = 1.0, 2.5 1/s
F from propagated counts = 0.591837
F from cycle times = 0.591837
F for equal rates per spin = 0.555556
F at a/b = 1: 0.5000
F at a/b = 2: 0.5556
F at a/b = 5: 0.7222
F at a/b = 10: 0.8347
F at a/b = 100: 0.9804
Capacitor inputs, rough values
thickness = 6.0 nm
field = 2.0 MV/cm; voltage = 1.20 V
electrode barrier = 2.0 eV
trap depth = 1.7 eV
tunnelling mass = 0.20 electron masses
attempt rate = 1.0e+13 1/s
temperatures = 300, 358 K
Balanced trap, ideal one-way model
distance from cathode = 2.7863 nm
level from cathode Fermi = -0.2573 eV
level from anode Fermi = 0.9427 eV
WKB exponent, cathode = 17.944
WKB exponent, anode = 17.251
a = 3.2201e+05 1/s; b = 3.2201e+05 1/s
current = 25.796 fA
F = 0.500000
S(0) = 4.1330e-33 A^2/Hz
Poisson noise = 8.2659e-33 A^2/Hz
relaxation time = 1.5527 us
mean count in 1 ms = 161.005
count variance in 1 ms = 80.628
Neglected effects
F with backflow, 300 K = 0.500012
F with backflow, 358 K = 0.500060
F, second electron, U=0.5 eV: 0.50021
F, second electron, U=0.0 eV: 0.55558
lattice relaxation energy = 1.0 eV
relaxed a = 7.044e+02 1/s
relaxed b = 2.170e+03 1/s
relaxed F, same place = 0.6300
relaxed balance position = 2.6509 nm
level there = -0.2302 eV
current there = 0.0803 fA
F there, with backflow = 0.5000
F at 10% higher field = 0.5139
F at displacement -0.3 nm = 0.9401
F at displacement -0.1 nm = 0.6358
F at displacement +0.1 nm = 0.6372
F at displacement +0.3 nm = 0.9438
F, traps from 0.5 to 5.5 nm = 0.7605
capacitor side = 100 nm
direct current = 0.1406 fA
F with direct current = 0.50271
optical permittivity = 5.0
thermal barrier lowering = 0.480 eV
thermal emission at 358 K = 6.69e-05 1/s
level width = 4.24e-10 eV
field / rough breakdown field = 0.50
no test failed
```
